# Why a donor's bound-state sum diverges, and what keeps freeze-out finite: a program that tests the result

```python
# RESULT UNDER TEST
# The bound sum sigma = sum n^2 exp(x/n^2), x = Ry/kT, of an isolated
# hydrogenic donor diverges. Finite donor spacing or screening makes it finite,
# and the ionized fraction f obeys f^2/(1-f) = 1/(N Lambda^3 sigma).
# N: donor density; Lambda: thermal wavelength; a: donor Bohr radius;
# R: radius of the sphere holding one donor; lam: screening length.
# Radial energies are in donor Ry and radial lengths in a.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize
from scipy.special import gammaln, gamma

mass, eps_r, valleys = 0.2, 16.0, 4
N = 1e20                                  # m^-3
temps = [10.0, 20.0, 40.0, 77.0]
hartree = 2 * sc.Rydberg * sc.h * sc.c
bohr = 4 * np.pi * sc.epsilon_0 * sc.hbar**2 / (sc.m_e * sc.e**2)
Ry = 0.5 * hartree * mass / eps_r**2
a = bohr * eps_r / mass
meV = 1e-3 * sc.e


def wavelength(T, m=mass):
    return sc.h / np.sqrt(2 * np.pi * m * sc.m_e * sc.k * T)


def cell_radius(density):
    return (3 / (4 * np.pi * density))**(1 / 3)


def shell_limit(radius):
    return max(1, int(np.sqrt(radius / a)))


def bound_sum(x, n_max):
    n = np.arange(1, n_max + 1, dtype=float)
    return np.sum(n**2 * np.exp(x / n**2))


def ionized(density, T, sigma, m=mass):
    load = density * wavelength(T, m)**3 * sigma
    return 2 / (1 + np.sqrt(1 + 4 * load))


def radial_levels(r_max, lam=np.inf, step=0.01):
    # Grid uniform in s = sqrt(r); returns negative energies and 2l+1.
    points = int(np.sqrt(r_max) / step)
    h = np.sqrt(r_max) / (points + 1)
    s = h * np.arange(1, points + 1)
    off = -1 / (4 * h**2 * s[:-1] * s[1:])
    energies, weights = [], []
    l = 0
    while True:
        q = ((2 * l + 1)**2 - 0.25) / s**2 - 8 * np.exp(-s**2 / lam)
        diag = (2 / h**2 + q) / (4 * s**2)
        e = eigh_tridiagonal(diag, off, eigvals_only=True,
                             select='v', select_range=(-2.0, 0.0))
        if len(e) == 0:
            break
        energies.extend(e)
        weights.extend([2 * l + 1] * len(e))
        l += 1
    return np.array(energies), np.array(weights)


def level_sum(levels, x):
    return np.sum(levels[1] * np.exp(-x * levels[0]))


# The radial solver reproduces the hydrogenic levels in a large sphere.
e_big, w_big = radial_levels(400.0)
for n in (1, 2, 3):
    near = np.abs(e_big + 1 / n**2) < 2e-3
    assert np.sum(w_big[near]) == n**2
assert abs(e_big[0] + 1) < 5e-4          # finite grid step

# The partial sums grow as the cube of the last shell at every temperature.
for T in temps:
    x = Ry / (sc.k * T)
    assert abs(bound_sum(x, 200000) / (200000**3 / 3) - 1) < 1e-3
x10 = Ry / (sc.k * 10.0)
n_star = (3 * np.exp(x10))**(1 / 3)
tail = bound_sum(x10, int(round(n_star))) - np.exp(x10)
assert abs(tail / np.exp(x10) - 1) < 0.08  # lower powers of n in the tail

# Band states per volume, from the density of states by quadrature.
kT20 = sc.k * 20.0
dos = (2 * mass * sc.m_e * kT20)**1.5 / (4 * np.pi**2 * sc.hbar**3)
band = dos * quad(lambda t: np.sqrt(t) * np.exp(-t), 0, np.inf)[0]
assert abs(band * wavelength(20.0)**3 - 1) < 1e-6

# Mass-action law against an explicit canonical sum over ionized donors.
x20 = Ry / kT20
R = cell_radius(N)
n_c = shell_limit(R)
M = 4000
k = np.arange(M + 1)
free = 2 * valleys * band * M / N
held = 2 * valleys * bound_sum(x20, n_c)
logw = (gammaln(M + 1) - gammaln(k + 1) - gammaln(M - k + 1)
        + (M - k) * np.log(held) + k * np.log(free) - gammaln(k + 1))
prob = np.exp(logw - logw.max())
f_count = np.sum(k * prob) / np.sum(prob) / M
f_law = ionized(N, 20.0, bound_sum(x20, n_c))
assert abs(f_count - f_law) < 1e-3        # finite number of donors

# Phase-space counts against quantum counts in a hard sphere.
c_cell = 8 * np.sqrt(2) / (9 * np.pi)
count_ratio = []
for radius in (100.0, 900.0):
    number = np.sum(radial_levels(radius)[1])
    count_ratio.append(number / (c_cell * radius**1.5))
assert abs(count_ratio[0] - 1) < 0.20     # wall excludes a surface layer
assert abs(count_ratio[1] - 1) < 0.07
assert abs(count_ratio[1] - 1) < abs(count_ratio[0] - 1)

# Phase-space count and ground-level shift for the screened potential.
c_screen = c_cell * 1.5 * gamma(1.5) * (2 / 3)**1.5
number_screen = np.sum(radial_levels(8 * 200.0, 200.0)[1])
screen_ratio = number_screen / (c_screen * 200.0**1.5)
assert abs(screen_ratio - 1) < 0.08       # levels enter in groups of 2l+1
e50 = radial_levels(400.0, 50.0)[0][0]
assert abs(e50 - (-1 + 2 / 50 - 1.5 / 50**2)) < 5e-4

# Dilute limit: the neutral fraction vanishes as the square root of density.
thin = 1e6                                # m^-3
R_thin = cell_radius(thin)
load = thin * wavelength(20.0)**3 * bound_sum(x20, shell_limit(R_thin))
neutral = load * ionized(thin, 20.0, load / thin / wavelength(20.0)**3)**2
limit = thin * wavelength(20.0)**3 * (R_thin / a)**1.5 / 3
assert abs(neutral / limit - 1) < 0.01

print(f"mass {mass} m0, permittivity {eps_r}, valleys {valleys}")
print(f"donor Ry {Ry/meV:.2f} meV, Bohr radius a {a*1e9:.2f} nm")
print(f"density N {N*1e-6:.1e} cm^-3, cell radius R {R*1e9:.1f} nm")
cell = radial_levels(R / a)
print(f"R/a {R/a:.2f}, last shell kept {n_c}")
print(f"orbitals kept: shells {n_c*(n_c+1)*(2*n_c+1)//6}, "
      f"cell {np.sum(cell[1])}, phase space {c_cell*(R/a)**1.5:.1f}")
print(f"count coefficients: cell {c_cell:.4f}, screened {c_screen:.4f}")
print(f"quantum/phase-space count, R=100a {count_ratio[0]:.3f}, "
      f"R=900a {count_ratio[1]:.3f}")
print(f"quantum/phase-space count, screened 200a {screen_ratio:.3f}")
print(f"10 K: tail equals ground at n {n_star:.0f}, "
      f"orbit {n_star**2*a*1e6:.1f} um")
print(f"20 K: canonical f {100*f_count:.2f} %, law {100*f_law:.2f} %")

for T in temps:
    x = Ry / (sc.k * T)
    sigma = bound_sum(x, n_c)
    f_ground = ionized(N, T, np.exp(x))
    f_space = ionized(N, T, sigma)
    f_cell = ionized(N, T, level_sum(cell, x))
    f_scr = f_space
    for _ in range(12):
        lam = np.sqrt(eps_r * sc.epsilon_0 * sc.k * T
                      / (sc.e**2 * N * f_scr))
        levels = radial_levels(8 * lam / a, lam / a)
        f_new = ionized(N, T, level_sum(levels, x))
        change = abs(f_new - f_scr)
        f_scr = 0.5 * (f_scr + f_new)
    assert change < 0.01                  # a level may cross the band edge
    assert abs(f_cell - f_space) < 0.02
    assert max(abs(f_space - f_ground), abs(f_scr - f_ground)) < 0.12
    print(f"T {T:.0f} K: x {x:.3f}, Lambda {wavelength(T)*1e9:.1f} nm, "
          f"exp(x) {np.exp(x):.4g}, sigma {sigma:.4g}")
    print(f"  f: ground {100*f_ground:.2f} %, spacing {100*f_space:.2f} %, "
          f"cell {100*f_cell:.2f} %")
    print(f"  screened f {100*f_scr:.1f} %, lam {lam*1e9:.0f} nm, "
          f"orbitals {np.sum(levels[1])}, "
          f"binding {-levels[0][0]*Ry/meV:.2f} meV")
    f_half = ionized(N, T, bound_sum(x, shell_limit(R / 2)))
    f_double = ionized(N, T, bound_sum(x, shell_limit(2 * R)))
    print(f"  f with R/2 {100*f_half:.2f} %, with 2R {100*f_double:.2f} %")

print("False limit, 20 K, fixed N:")
false_f = []
for n_max in (10, 100, 1000, 10000):
    false_f.append(ionized(N, 20.0, bound_sum(x20, n_max)))
    print(f"  n_max {n_max}: f {100*false_f[-1]:.3g} %")
assert np.all(np.diff(false_f) < 0) and false_f[-1] < 1e-3
print("True dilution, 10 K, spacing cutoff:")
true_f = []
for density in (1e20, 1e18, 1e16, 1e14):
    last = shell_limit(cell_radius(density))
    true_f.append(ionized(density, 10.0, bound_sum(x10, last)))
    print(f"  N {density*1e-6:.0e} cm^-3: last shell {last}, "
          f"f {100*true_f[-1]:.2f} %")
assert np.all(np.diff(true_f) > 0) and true_f[-1] > 0.98


# Neglected effects, using rough germanium masses where needed.
def aniso_energy(logs, m_t, m_l):
    # Variational energy in hartree for an ellipsoidal exponential orbital.
    p, q = np.exp(logs)
    kinetic = 1 / (3 * m_t * p**2) + 1 / (6 * m_l * q**2)
    inverse_r = quad(lambda c: 1 / np.sqrt(p*p*(1-c*c) + q*q*c*c), 0, 1)[0]
    return kinetic - inverse_r / eps_r


def aniso_binding(m_t, m_l):
    fit = minimize(aniso_energy, np.log([90.0, 60.0]), args=(m_t, m_l),
                   method='Nelder-Mead',
                   options={'xatol': 1e-7, 'fatol': 1e-12})
    return -fit.fun * hartree


assert abs(aniso_binding(mass, mass) / Ry - 1) < 1e-5
m_t, m_l = 0.08, 1.6
E_an = aniso_binding(m_t, m_l)
m_dos = (m_t**2 * m_l)**(1 / 3)
f_an = ionized(N, 20.0, bound_sum(E_an / kT20, n_c), m_dos)
shift = 3.0 * meV
sigma20 = bound_sum(x20, n_c)
ground_cc = np.exp(x20) * (1 + (np.exp(shift / kT20) - 1) / valleys)
f_cc = ionized(N, 20.0, sigma20 - np.exp(x20) + ground_cc)
print("Neglected effects (reference is the spacing cutoff):")
print(f"  masses {m_t}, {m_l} m0: binding at least {E_an/meV:.2f} meV")
print(f"  anisotropic estimate at 20 K: f {100*f_an:.1f} %")
print(f"  singlet deeper by {shift/meV:.1f} meV, 20 K: f {100*f_cc:.1f} %")
for T in (10.0, 20.0):
    K = 1 / (N * wavelength(T)**3 * bound_sum(Ry / (sc.k * T), n_c))
    comp = 0.01
    b = comp + K
    f_comp = 2 * K * (1 - comp) / (b + np.sqrt(b*b + 4*K*(1-comp)))
    print(f"  1 % acceptors, {T:.0f} K: n/N {100*f_comp:.2f} %")
fill = f_law * N * wavelength(20.0)**3 / (2 * valleys)
extra = 0.055                             # rough second-electron binding / Ry
double = (2 * valleys - 1) / 2 * fill * np.exp(extra * x20)
print(f"  20 K: band filling n/Nc {fill:.2e}")
print(f"  double/single occupancy, ground level only {double:.2e}, "
      f"second binding {extra} Ry (rough)")
spacing = N**(-1 / 3)
print(f"  mean spacing {spacing*1e9:.0f} nm, "
      f"1s overlap factor exp(-d/a) {np.exp(-spacing/a):.1e}")
print("tests ok")
```

Printed output:

```
mass 0.2 m0, permittivity 16.0, valleys 4
donor Ry 10.63 meV, Bohr radius a 4.23 nm
density N 1.0e+14 cm^-3, cell radius R 133.7 nm
R/a 31.57, last shell kept 5
orbitals kept: shells 55, cell 62, phase space 71.0
count coefficients: cell 0.4001, screened 0.2895
quantum/phase-space count, R=100a 0.870, R=900a 0.958
quantum/phase-space count, screened 200a 0.995
10 K: tail equals ground at n 88, orbit 32.8 um
20 K: canonical f 43.71 %, law 43.71 %
T 10 K: x 12.335, Lambda 52.7 nm, exp(x) 2.275e+05, sigma 2.277e+05
  f: ground 1.72 %, spacing 1.72 %, cell 1.72 %
  screened f 1.9 %, lam 641 nm, orbitals 531, binding 10.49 meV
  f with R/2 1.72 %, with 2R 1.72 %
T 20 K: x 6.167, Lambda 37.3 nm, exp(x) 477, sigma 569.1
  f: ground 46.53 %, spacing 43.71 %, cell 43.64 %
  screened f 47.1 %, lam 180 nm, orbitals 84, binding 10.14 meV
  f with R/2 45.34 %, with 2R 41.24 %
T 40 K: x 3.084, Lambda 26.4 nm, exp(x) 21.84, sigma 90.85
  f: ground 96.29 %, spacing 87.32 %, cell 86.80 %
  screened f 85.3 %, lam 189 nm, orbitals 84, binding 10.16 meV
  f with R/2 93.15 %, with 2R 79.12 %
T 77 K: x 1.602, Lambda 19.0 nm, exp(x) 4.963, sigma 66.03
  f: ground 99.66 %, spacing 95.84 %, cell 95.50 %
  screened f 91.7 %, lam 253 nm, orbitals 136, binding 10.28 meV
  f with R/2 98.56 %, with 2R 91.20 %
False limit, 20 K, fixed N:
  n_max 10: f 36.3 %
  n_max 100: f 2.36 %
  n_max 1000: f 0.076 %
  n_max 10000: f 0.00241 %
True dilution, 10 K, spacing cutoff:
  N 1e+14 cm^-3: last shell 5, f 1.72 %
  N 1e+12 cm^-3: last shell 12, f 15.86 %
  N 1e+10 cm^-3: last shell 26, f 78.74 %
  N 1e+08 cm^-3: last shell 56, f 99.58 %
Neglected effects (reference is the spacing cutoff):
  masses 0.08, 1.6 m0: binding at least 8.88 meV
  anisotropic estimate at 20 K: f 59.1 %
  singlet deeper by 3.0 meV, 20 K: f 33.7 %
  1 % acceptors, 10 K: n/N 1.28 %
  1 % acceptors, 20 K: n/N 43.07 %
  20 K: band filling n/Nc 2.83e-04
  double/single occupancy, ground level only 1.39e-03, second binding 0.055 Ry (rough)
  mean spacing 215 nm, 1s overlap factor exp(-d/a) 7.9e-23
tests ok
```
